# Mean Squared Depth and Variance of Triangular-Well Subbands: verification in Python

```python
# RESULT UNDER TEST: an electron in V(z) = F z for z > 0 with a hard wall at
# z = 0 has, in every bound state, <z> = 2/3 zt, <z^2> = 8/15 zt^2 and
# variance 4/45 zt^2, where zt = E/F is the classical turning depth.
# Scaled symbols: x = z/ell, ell = (hbar^2/(2 m F))^(1/3), eps = zt/ell.
# Physical units inside the program: eV and nm; F is in eV/nm.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import airy, ai_zeros

# ---------- symbolic test of the equation obeyed by P = psi^2 ----------
x, eps, psi, dpsi = sp.symbols("x eps psi dpsi")


def total_derivative(u):
    """d/dx along solutions of psi'' = (x - eps) psi."""
    return (sp.diff(u, x) + sp.diff(u, psi) * dpsi
            + sp.diff(u, dpsi) * (x - eps) * psi)


P = psi**2
P1 = total_derivative(P)
P3 = total_derivative(total_derivative(P1))
assert sp.expand(P3 - 4 * (x - eps) * P1 - 2 * P) == 0

# ---------- Airy quadrature for thirty subbands ----------
nodes, weights = np.polynomial.legendre.leggauss(500)


def airy_density(e):
    """Quadrature points, normalized probability weights, raw norm."""
    length = e + 14.0
    pts = 0.5 * length * (nodes + 1)
    raw = 0.5 * length * weights * airy(pts - e)[0]**2
    return pts, raw / raw.sum(), raw.sum()


zeros, dzeros = ai_zeros(30)[:2]
zeros = zeros - airy(zeros)[0] / airy(zeros)[1]
dzeros = dzeros - airy(dzeros)[1] / (dzeros * airy(dzeros)[0])

print("Hard wall, Airy quadrature (dimensionless)")
print("n, eps, <x>/eps, <x2>/eps^2, var/eps^2, <x3>/eps^3")
for n, e in enumerate(-zeros):
    pts, prob, norm = airy_density(e)
    m1, m2, m3 = [np.sum(prob * pts**k) for k in (1, 2, 3)]
    var = np.sum(prob * (pts - m1)**2)
    slope2 = airy(-e)[1]**2 / norm
    assert abs(slope2 - 1) < 1e-8
    assert abs(m1 / e - 2 / 3) < 1e-8
    assert abs(m2 / e**2 - 8 / 15) < 1e-8
    assert abs(var / e**2 - 4 / 45) < 1e-8
    assert abs(m3 / e**3 - (16 / 35 + 3 / (7 * e**3))) < 1e-8
    # moment identity with a trial function that is not a polynomial
    f = np.exp(-pts / 2)
    left = np.sum(prob * (4 * (pts - e) * (-f / 2) + 2 * f))
    right = 2 * slope2 + np.sum(prob * (-f / 8))
    assert abs(left - right) < 1e-8
    if n in (0, 1, 2, 9, 29):
        print(f"{n:2d} {e:9.5f} {m1/e:.6f} {m2/e**2:.6f} "
              f"{var/e**2:.6f} {m3/e**3:.6f}")

# ---------- classical bouncing particle: density 1/(2 sqrt(1-u)) ----------
classical = [0.5 * quad(lambda u, k=k: u**k, 0, 1, weight="alg",
                        wvar=(0, -0.5))[0] for k in (1, 2, 3)]
assert np.allclose(classical, [2 / 3, 8 / 15, 16 / 35], atol=1e-10)
print("Classical moments 1,2,3 of z/zt:",
      " ".join(f"{c:.6f}" for c in classical))

# ---------- zero-slope wall: the second-moment law must fail ----------
for n, e in enumerate(-dzeros[:10]):
    pts, prob, norm = airy_density(e)
    m1, m2 = np.sum(prob * pts), np.sum(prob * pts**2)
    assert abs(airy(-e)[0]**2 / norm - 1 / e) < 1e-8
    assert abs(m1 - 2 * e / 3) < 1e-8
    assert abs(m2 - (8 * e**2 / 15 + 1 / (5 * e))) < 1e-7
    if n == 0:
        assert abs(m2 / e**2 - 8 / 15) > 0.1
        print(f"Zero-slope wall, n=0: eps {e:.5f}, <x>/eps {m1/e:.6f}, "
              f"<x2>/eps^2 {m2/e**2:.6f}")

# ---------- silicon (100) inversion layer, rough typical parameters ----------
q, eps0 = const.e, const.epsilon_0
H2M = const.hbar**2 / (2 * const.m_e) / q * 1e18        # eV nm^2
mz, mt, m_ox = 0.92, 0.19, 0.5                         # units of m_e
k_si, k_ox, barrier, gap = 11.7, 3.9, 3.1, 1.12         # -, -, eV, eV
acceptors_cm3, bending, Ns_cm2 = 1e18, 1.05, 1e11       # cm^-3, V, cm^-2
temperature, t_ox, alpha = 300.0, 3.0, 0.5              # K, nm, 1/eV
oxide_breakdown = 10.0                                # MV/cm, rough
kT = const.k * temperature / q
W = np.sqrt(2 * k_si * eps0 * bending / (q * acceptors_cm3 * 1e6)) * 1e9
F = 2 * bending / W
F_ox = F * k_si / k_ox
ell = (H2M / (mz * F))**(1 / 3)
print(f"Masses mz, mt, m_ox: {mz}, {mt}, {m_ox} m_e")
print(f"Relative permittivities Si, oxide: {k_si}, {k_ox}")
print(f"Acceptors {acceptors_cm3:.1e} cm^-3, band bending {bending:.2f} V")
print(f"Inversion density {Ns_cm2:.1e} cm^-2, T {temperature:.0f} K")
print(f"Oxide thickness {t_ox:.1f} nm, barrier {barrier:.1f} eV")
print(f"Depletion width {W:.2f} nm, surface field {10*F:.4f} MV/cm")
print(f"Airy length {ell:.4f} nm, kT {1000*kT:.2f} meV")


def solve_states(V, inverse_mass, h, count=1):
    """Finite differences; inverse_mass is given at half-grid points."""
    c = H2M / h**2
    diagonal = c * (inverse_mass[:-1] + inverse_mass[1:]) + V
    energy, vec = eigh_tridiagonal(diagonal, -c * inverse_mass[1:-1],
                                   select="i", select_range=(0, count - 1))
    return energy, vec**2 / np.sum(vec**2, axis=0)


h = 0.005
z = h * np.arange(1, 4001)
inv_m = np.full(len(z) + 1, 1 / mz)
energies, probs = solve_states(F * z, inv_m, h, 5)
print("Diagonalized: n, E (meV), zt, mean, rms, spread (nm)")
for n in range(5):
    zt = energies[n] / F
    mean, square = z @ probs[:, n], z**2 @ probs[:, n]
    variance = (z - mean)**2 @ probs[:, n]
    assert abs(zt / (-zeros[n] * ell) - 1) < 1e-4
    assert abs(mean / zt - 2 / 3) < 1e-4
    assert abs(square / zt**2 - 8 / 15) < 1e-4
    assert abs(variance / zt**2 - 4 / 45) < 1e-4
    if n < 3:
        print(f"{n} {1000*energies[n]:.2f} {zt:.4f} {mean:.4f} "
              f"{np.sqrt(square):.4f} {np.sqrt(variance):.4f}")
    if n == 0:
        E0, mean0 = energies[0], mean
        print(f"n=0 mean square {square:.4f} nm^2, "
              f"variance {variance:.4f} nm^2")

# ---------- neglected effects in the potential, lowest subband ----------
def report(label, grid, V, energy, prob):
    """Compare moments with the turning depth of the altered potential."""
    i = np.flatnonzero(V < energy)[-1]
    zt = grid[i] + (energy - V[i]) * (grid[i + 1] - grid[i]) / (V[i + 1] - V[i])
    mean = grid @ prob
    square = grid**2 @ prob
    print(f"{label}: {1000*energy:.2f} {zt:.4f} {mean:.4f} "
          f"{square/zt**2:.4f} {(square-mean**2)/zt**2:.4f}")
    return mean


def self_consistent(base):
    """Add the field of the inversion charge, all in the lowest subband."""
    field = q * Ns_cm2 * 1e4 / (k_si * eps0) * 1e-9
    prob = probs[:, 0]
    old = np.inf
    for _ in range(40):
        remaining = 1 - np.cumsum(prob) + 0.5 * prob
        V = base + field * h * np.cumsum(remaining)
        e, p = solve_states(V, inv_m, h)
        prob = p[:, 0]
        if abs(e[0] - old) < 1e-8:
            break
        old = e[0]
    else:
        raise AssertionError("self-consistent loop did not converge")
    return V, e[0], prob


print("Effect: E (meV), zt, mean (nm), <z2>/zt^2, var/zt^2")
V_dep = F * (z - z**2 / (2 * W))
V_image = (q / (16 * np.pi * k_si * eps0) * 1e9
           * (k_si - k_ox) / (k_si + k_ox) / z)
report("Ideal triangle", z, F * z, E0, probs[:, 0])
for label, V in (("Depletion curvature", V_dep),
                 ("Image potential (thick oxide, no gate)", F * z + V_image)):
    e, p = solve_states(V, inv_m, h)
    report(label, z, V, e[0], p[:, 0])
V, e, p = self_consistent(F * z)
report("Inversion charge field", z, V, e, p)
V, e, p = self_consistent(V_dep + V_image)
report("These three together", z, V, e, p)

n_ox = int(round(t_ox / h))
zb = h * np.arange(-n_ox + 1, 4001)
Vb = np.where(zb > h / 2, F * zb, barrier + F_ox * zb)
Vb[n_ox - 1] = barrier / 2                              # interface node
half = h * (np.arange(-n_ox, 4001) + 0.5)
e, p = solve_states(Vb, np.where(half > 0, 1 / mz, 1 / m_ox), h)
mean_b = report("Finite oxide barrier", zb, Vb, e[0], p[:, 0])
kappa = np.sqrt(m_ox * (barrier - e[0]) / H2M)
shift = m_ox / (mz * kappa)
assert abs((mean0 - mean_b) / shift - 1) < 0.05         # first order in shift
print(f"Shift toward oxide: solved {mean0-mean_b:.4f} nm, "
      f"m_ox/(mz kappa) {shift:.4f} nm")
print(f"Probability inside oxide {np.sum(p[zb < -h/2, 0]):.2e}")

# ---------- thermal mixture of the two valley ladders ----------
levels, dos = [], []
for valleys, m_normal, m_density in ((2, mz, mt), (4, mt, np.sqrt(mt * mz))):
    scale = (H2M * F**2 / m_normal)**(1 / 3)
    levels.extend(-zeros[:12] * scale)
    dos.extend([valleys * m_density / (2 * np.pi * H2M)] * 12)
levels, dos = np.array(levels), np.array(dos)


def occupation(fermi):
    return dos * kT * np.logaddexp(0, (fermi - levels) / kT)


Ns = Ns_cm2 * 1e-14                                     # nm^-2
fermi = brentq(lambda mu: occupation(mu).sum() - Ns, -1.0, 1.0)
share = occupation(fermi) / Ns
mix_mean = share @ (2 * levels / (3 * F))
mix_square = share @ (8 * levels**2 / (15 * F**2))
mix_ratio = np.sqrt(mix_square - mix_mean**2) / mix_mean
assert mix_ratio > 1 / np.sqrt(5)
print(f"Lowest level of light-mass ladder {1000*levels[12]:.2f} meV")
print(f"Share in lowest subband {share[0]:.4f}, "
      f"in light-mass ladder {share[12:].sum():.4f}")
print(f"(Fermi level - E0)/kT {(fermi-levels[0])/kT:.3f}")
print(f"All charge: mean {mix_mean:.4f} nm, rms {np.sqrt(mix_square):.4f} nm")
print(f"Spread/mean: all charge {mix_ratio:.4f}, "
      f"one subband {np.sqrt(variance)/mean:.4f}")

# ---------- remaining size estimates ----------
action = quad(lambda s: np.sqrt(m_ox * (barrier - F_ox * s - E0) / H2M),
              0, t_ox)[0]
transmission = np.exp(-2 * action)
period = 2 * np.sqrt(2 * mz * const.m_e * E0 * q) / (F * q * 1e9)
width = const.hbar / q * transmission / period
print(f"Nonparabolicity alpha*E0/3 {100*alpha*E0/3:.2f} % "
      f"(alpha {alpha:.1f} /eV)")
print(f"Gate tunnelling: WKB factor {transmission:.2e}, "
      f"width {width:.2e} eV")
print(f"Oxide field {10*F_ox:.3f} MV/cm, "
      f"{100*10*F_ox/oxide_breakdown:.1f} % of rough breakdown")
print(f"Rough breakdown field used {oxide_breakdown:.0f} MV/cm")
print(f"Band bending / silicon gap {bending/gap:.3f} (gap {gap:.2f} eV)")
print("success")
```

Output:

```
Hard wall, Airy quadrature (dimensionless)
n, eps, <x>/eps, <x2>/eps^2, var/eps^2, <x3>/eps^3
 0   2.33811 0.666667 0.533333 0.088889 0.490673
 1   4.08795 0.666667 0.533333 0.088889 0.463416
 2   5.52056 0.666667 0.533333 0.088889 0.459690
 9  12.82878 0.666667 0.533333 0.088889 0.457346
29  26.98699 0.666667 0.533333 0.088889 0.457165
Classical moments 1,2,3 of z/zt: 0.666667 0.533333 0.457143
Zero-slope wall, n=0: eps 1.01879, <x>/eps 0.666667, <x2>/eps^2 0.722468
Masses mz, mt, m_ox: 0.92, 0.19, 0.5 m_e
Relative permittivities Si, oxide: 11.7, 3.9
Acceptors 1.0e+18 cm^-3, band bending 1.05 V
Inversion density 1.0e+11 cm^-2, T 300 K
Oxide thickness 3.0 nm, barrier 3.1 eV
Depletion width 36.85 nm, surface field 0.5699 MV/cm
Airy length 0.8990 nm, kT 25.85 meV
Diagonalized: n, E (meV), zt, mean, rms, spread (nm)
0 119.80 2.1021 1.4014 1.5351 0.6267
n=0 mean square 2.3566 nm^2, variance 0.3928 nm^2
1 209.45 3.6752 2.4501 2.6840 1.0957
2 282.85 4.9632 3.3088 3.6246 1.4797
Effect: E (meV), zt, mean (nm), <z2>/zt^2, var/zt^2
Ideal triangle: 119.80 2.1021 1.4014 0.5333 0.0889
Depletion curvature: 117.94 2.1312 1.4238 0.5362 0.0899
Image potential (thick oxide, no gate): 133.57 2.2223 1.4848 0.5309 0.0845
Inversion charge field: 121.41 2.0941 1.3967 0.5340 0.0892
These three together: 133.27 2.2476 1.5053 0.5343 0.0858
Finite oxide barrier: 114.87 2.0156 1.3142 0.5220 0.0969
Shift toward oxide: solved 0.0872 nm, m_ox/(mz kappa) 0.0868 nm
Probability inside oxide 7.93e-04
Lowest level of light-mass ladder 202.67 meV
Share in lowest subband 0.8236, in light-mass ladder 0.1488
(Fermi level - E0)/kT -3.898
All charge: mean 1.5768 nm, rms 1.7776 nm
Spread/mean: all charge 0.5205, one subband 0.4472
Nonparabolicity alpha*E0/3 2.00 % (alpha 0.5 /eV)
Gate tunnelling: WKB factor 2.67e-16, width 4.47e-18 eV
Oxide field 1.710 MV/cm, 17.1 % of rough breakdown
Rough breakdown field used 10 MV/cm
Band bending / silicon gap 0.938 (gap 1.12 eV)
success
```
